\section*{Spurious fractional charge on distant oxygen from delocalisation error}

The energy of an oxygen molecule approaching a metal can be measured from a state in which the two are far apart. If an approximate density functional leaves a fraction of an electron on the distant molecule, that reference is already wrong: its energy is too low, its spin moment is too small, and moving an isolated molecule still farther away does not help. Any barrier to sticking measured from this reference inherits the fault. In the simplest model, a competition between two energies decides whether the fraction appears and how large it is.

Let $q$ be the mean number of electrons moved from the metal to the molecule, with $0\le q\le1$. The molecular charge is $-eq$, where $e>0$. Taking one electron from the metal costs the work function $W$; placing it on the molecule returns the electron affinity $A$. The cost of a complete transfer at infinite separation is therefore
\begin{equation}
D=W-A .
\end{equation}
The nuclei are held at the neutral bond length for now, so $A$ is the vertical affinity. We take $D>0$: the correct ground state is neutral.

The correct energy at fractional $q$ follows from quantum mechanics. Let $|0\rangle$ be the state with a neutral molecule and $|1\rangle$ the state with one electron moved, with energies $0$ and $D$. For the superposition
\begin{equation}
|\psi\rangle=\sqrt{1-q}\,|0\rangle+e^{i\phi}\sqrt q\,|1\rangle ,
\end{equation}
with a real coupling $t$ between the two states, the energy is
\begin{equation}
\langle H\rangle=(1-q)\,0+qD+2t\sqrt{q(1-q)}\cos\phi .
\end{equation}
The last term vanishes with the coupling as the molecule recedes, leaving $Dq$. No other state of the same mean charge does better, provided the energies $E_n$ for moving a whole number $n$ of electrons are convex in $n$. Such energies lie on or above the line through $E_0=0$ and $E_1=D$, so $E_n\ge Dn$. If $p_n$ is the probability of finding $n$ transferred electrons, then
\begin{equation}
\sum_n p_nE_n\ge D\sum_n p_n n=Dq .
\end{equation}
The correct cost is thus
\begin{equation}
E_{\rm correct}(q)=Dq ,
\end{equation}
whose minimum for $D>0$ is at $q=0$. A fractional mean describes a chance of finding a whole electron, not a fraction of one with its own reduced self-repulsion.

This linearity was tested by exact diagonalisation of an interacting two-site molecule and a one-site reservoir. The isolated parts gave $D=4.306$ eV. When the hopping between them was reduced from $10^{-2}$ to $10^{-3}$ and $10^{-4}$ eV, the largest departure from $Dq$ among the sampled states fell from $6.3\times10^{-3}$ to $6.2\times10^{-4}$ and $6.2\times10^{-5}$ eV. It is proportional to the hopping, as the coupling term requires.

Now suppose that an approximate functional gives both whole-electron energies correctly but joins them by a parabola of curvature $U>0$. Write the parabola as $a+bq+\tfrac12Uq^2$. The value $0$ at $q=0$ gives $a=0$; the value $D$ at $q=1$ gives $b=D-U/2$. Hence
\begin{align}
E(q)&=\left(D-\frac U2\right)q+\frac U2q^2\\
&=Dq-\frac U2q(1-q).
\end{align}
The second term is the delocalisation error. It vanishes at both ends and is deepest at $q=1/2$, where it equals $-U/8$. That it is a parabola, and depends on the total $q$ alone, is an assumption of the model.

The first two derivatives are
\begin{equation}
\frac{dE}{dq}=D-\frac U2+Uq,\qquad \frac{d^2E}{dq^2}=U>0 .
\end{equation}
If $U\le2D$, the slope is non-negative at $q=0$ and positive for every $q>0$, so the minimum stays at zero. If $U>2D$, the energy first falls. Setting the slope to zero gives
\begin{equation}
q_*=\frac12-\frac DU ,
\end{equation}
and the positive curvature makes this the minimum. Because $D>0$, the result lies between $0$ and $1/2$. To find the energy, use $D-U/2=-Uq_*$ and complete the square:
\begin{align}
E(q)&=\frac U2\left(q^2-2q_*q\right)\\
&=\frac U2(q-q_*)^2-\frac U2q_*^2 .
\end{align}
The reference energy is therefore too low by
\begin{equation}
\Delta=\frac U2q_*^2=\frac{(U-2D)^2}{8U}.
\end{equation}
The charge grows continuously from zero at $U=2D$, and the energy error starts quadratically. As $D$ tends to zero from above, $q_*$ tends to $1/2$.

The case $D<0$ is the mirror image. The correct state then has one electron moved. With $p=1-q$ for the missing part of that electron,
\begin{equation}
E=-|D|+|D|p-\frac U2p(1-p),
\end{equation}
so the same argument gives $p_*=1/2-|D|/U$ when $U>2|D|$. Once $U$ exceeds $2|D|$, the error pulls the charge towards one half from either side.

For an example take oxygen above zinc, with the rough values $W=4.3$ eV and $A=0$ eV, and a model curvature $U=9.5$ eV. Then $D=4.3$ eV, and $2D=8.6$ eV is less than $U$. The spurious charge and energy error are
\begin{align}
q_*&=\frac12-\frac{4.3}{9.5}=0.047,\\
\Delta&=\frac{(9.5-8.6)^2}{8\times9.5}\ {\rm eV}=10.7\ {\rm meV}.
\end{align}
The charge is small because the example lies near the threshold: $U/2$ exceeds $D$ by only $0.45$ eV.

The threshold has a direct meaning in terms of orbital energies. In a Kohn--Sham calculation, Janak's theorem identifies the derivative of the energy with respect to an occupation with the orbital energy. Moving charge from the Fermi level $E_F$ to the acceptor orbital of energy $\varepsilon$ therefore gives
\begin{equation}
\varepsilon(q)-E_F=\frac{dE}{dq}=D-\frac U2+Uq=U(q-q_*).
\end{equation}
Measured from the vacuum, $E_F=-W$, so the empty level lies at $\varepsilon(0)=-(A+U/2)$. In the example it is at $-4.75$ eV, below the Fermi level at $-4.30$ eV. Electrons flow into it, and each addition raises it, until it meets the Fermi level at $q_*$.

A weak coupling to the metal broadens the level. For a wide, featureless band the level acquires a Lorentzian shape with half-width $\Gamma$. Put $x=\varepsilon-E_F$ and measure energies from $E_F$. Filling the states below zero gives
\begin{align}
q&=\int_{-\infty}^{0}\frac{1}{\pi}\frac{\Gamma}{(\omega-x)^2+\Gamma^2}\,d\omega\\
&=\frac12-\frac1\pi\arctan\frac x\Gamma .
\end{align}
Inverting this, $x=\Gamma\cot(\pi q)$. Since also $x=U(q-q_*)$,
\begin{equation}
q-q_*=\frac{\Gamma}{U}\cot(\pi q),
\end{equation}
whose right-hand side vanishes as $\Gamma\to0$ when $U>2D$. The fraction is thus not a remnant of chemical bonding; it survives when the bond has gone.

This was tested by minimising the total energy of one level coupled to 300 metal levels between $-10$ and $10$ eV. For $\Gamma=10^{-2}$, $10^{-3}$ and $10^{-4}$ eV the charge was $0.0535$, $0.0481$ and $0.0474$, approaching $q_*$. At the smallest width, removing the error reduced it to $5.2\times10^{-6}$; keeping $D$ fixed and lowering $U$ to $8$ eV, below the threshold, reduced it to $1.03\times10^{-4}$. These remainders are tails of the broadened level. To leading order in $\Gamma$, a level at height $x>0$ above the Fermi level, in a band with its bottom at $-B$, holds
\begin{equation}
q\simeq\frac\Gamma\pi\left(\frac1x-\frac1{x+B}\right).
\end{equation}
With $B=10$ eV and $x\simeq D-U/2$, the values $x=4.3$ eV and $x=0.30$ eV reproduce the two remainders to within about one per cent.

At a finite distance, or when the bond can relax, a further energy $Kq^2$ may enter. The slope becomes
\begin{equation}
\frac{dE}{dq}=D-\frac U2+(U+2K)q ,
\end{equation}
and, above threshold,
\begin{equation}
q=\frac{U/2-D}{U+2K},
\end{equation}
provided $U+2K>0$ and the result does not exceed one. As long as $U+2K>0$, the threshold is unchanged: the slope then rises with $q$, and $Kq^2$ adds nothing to it at $q=0$. Substitution gives an energy lowering $(U/2-D)^2/[2(U+2K)]$.

Consider first one molecule at height $z$ above a flat, perfectly conducting metal. In mean-field electrostatics its charge $-eq$ is attracted by an opposite image at distance $2z$. The work of bringing it from infinity gives
\begin{equation}
K_{\rm im}q^2=-\int_z^\infty\frac{e^2q^2}{4\pi\varepsilon_0(2s)^2}\,ds
=-\frac{e^2q^2}{16\pi\varepsilon_0z}.
\end{equation}
At $z=1$ nm, $K_{\rm im}=-0.36$ eV and
\begin{equation}
q=\frac{0.45}{9.5-0.72}=0.051 .
\end{equation}
The image attraction slightly enlarges a fraction that already exists. It does not justify that fraction: a whole transferred electron at this height still costs $4.3-0.36=3.94$ eV. Setting the classical image energy of a whole electron equal to $D$ would require $z=0.084$ nm, too close for the image law to be trusted.

Bond relaxation acts in the same way. Let $s$ be the stretch, $k$ the stiffness, and $s_0$ the equilibrium stretch for one added electron. If the force is linear in $q$, the extra energy is
\begin{equation}
\frac k2s^2-ks_0qs .
\end{equation}
Its minimum is at $s=s_0q$, where it equals $-\lambda q^2$ with $\lambda=ks_0^2/2$. The rough values $k=7000$ eV/nm$^2$ and $s_0=0.012$ nm give $\lambda=0.504$ eV. With $K=-\lambda$ and no image term, the charge is $0.45/(9.5-1.008)=0.053$.

A periodic calculation can behave quite differently, since every copy of the molecule carries the same fraction. Let each cell have surface area $S$. For a charge sheet above the metal, the field between them has magnitude $eq/(\varepsilon_0S)$, so the energy per cell is
\begin{equation}
\frac{\varepsilon_0}{2}\left(\frac{eq}{\varepsilon_0S}\right)^2Sz
=\frac{e^2z}{2\varepsilon_0S}q^2 .
\end{equation}
This grows with distance. For a square cell of side $0.8$ nm the coefficient rises by $14.14$ eV per nm. A direct sum over point charges and their images gave the same slope between $0.8$ and $1.2$ nm, while at $1$ nm it gave $K=10.63$ eV. This is below the sheet value of $14.14$ eV because the charges are points on a lattice, not a uniform sheet. Doubling the radius of the sum changed $K$ by less than $10^{-6}$ eV. The charge is now
\begin{equation}
q=\frac{0.45}{9.5+21.25}=0.015,
\end{equation}
less than a third of the isolated value, and the energy lowering is $3.3$ meV. At fixed cell area, $q$ tends to zero as $z\to\infty$; if the cell is enlarged first, the isolated fraction returns. A small charge in a small cell is therefore no evidence that the functional is free of the error. This estimate assumes a single grounded metal surface and no interaction between copies along its normal.

Temperature adds an entropy. If $m$ equivalent spin-orbitals share the charge equally, each has occupation $f=q/m$, and minimising the free energy gives
\begin{equation}
q=\frac{m}{\exp[(D-U/2+Uq)/k_BT]+1}.
\end{equation}
At $300$ K, where $k_BT=0.026$ eV, one orbital holds $0.055$ electrons and two hold $0.057$ in total. Two is the relevant number for the minority-spin $\pi^*$ pair of oxygen, if the error depends on their total occupation alone. Without the error, the one-orbital thermal factor $e^{-D/k_BT}$ is about $6\times10^{-73}$, so the fraction is not a thermal population of the correct states.

The shape of the error also matters near threshold. Add the term $c\,q(1-q)(1-2q)$, which leaves both end energies unchanged. The slope becomes
\begin{equation}
D-\frac U2+Uq+c(1-6q+6q^2).
\end{equation}
At $q=0$ it is shifted by $c$. For $c=0.2$ eV the charge falls to $0.030$; for $c=0.5$ eV the initial slope is $+0.05$ eV and the minimum returns to zero. What decides the onset here is the initial slope, that is, the position of the empty level, and not the mean curvature.

These sensitivities limit what the example says about zinc. Its work function is a rough value, and for real metals it depends on the exposed face and surface condition. At fixed $A$ and $U$, a work function of $4.0$ eV would give $q=0.079$, one of $4.6$ eV would give $0.016$, and one of $4.9$ eV, above the threshold of $4.75$ eV, would give none. The affinity is also rough, and $U$ is a model value in the rough range of semilocal functionals for a small molecule, not a result computed for oxygen. The empty level itself depends on the functional and the geometry. At a bond length of $0.1208$ nm, PBE in an augmented double-zeta basis places it near $-4.5$ eV, which gives a charge of only about $0.02$ for $W=4.3$ eV. A real calculation may also break the assumption of an isolated molecule: the periodic cell above reduced the charge from $0.047$ to $0.015$. The numbers show how a functional can fail; they are not a prediction that real oxygen carries this charge.

Slow tunnelling offers no protection in a ground-state calculation. With a rough contact width of $1$ eV and a barrier equal to $W$, the width decays as $e^{-2\kappa z}$, where $\kappa=\sqrt{2m_eW}/\hbar=10.6$ nm$^{-1}$ and $m_e$ is the electron mass. At $1$ nm it is about $6\times10^{-10}$ eV. Since $\Gamma$ is a half-width, the lifetime is $\hbar/2\Gamma$, about $0.6\ \mu$s. This flat barrier ignores the image potential; including it widens the level to about $4\times10^{-8}$ eV and shortens the time to roughly $10$ ns. Minimising the energy disregards this time and puts the fraction on the molecule regardless.

For spin, the consequence follows from where the electron goes. Neutral oxygen has two unpaired electrons. Charge entering the minority-spin $\pi^*$ orbitals lowers the molecular spin moment from $2$ to $2-q_*=1.95$ Bohr magnetons in the isolated example. For sticking, let $E_b$ be the calculated energy at the top of a barrier, measured from the correct neutral reference. The reported barrier is
\begin{equation}
E_b-(-\Delta)=E_b+\Delta ,
\end{equation}
so the false reference alone raises it by $10.7$ meV. The functional may err by a different amount, and with either sign, at the barrier itself, so this shift does not determine a sticking probability. Within the model, holding the distant molecule at $q=0$ restores the correct reference, because the error vanishes there; it does not correct the energy nearer the surface, where charge is truly shared. The remaining digits of the values used here are in the numerical output.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Work function W (rough, Zn-like): 4.3 eV
Vertical affinity A (rough): 0.0 eV
Transfer cost D: 4.30 eV
Error curvature U (model): 9.50 eV
Initial level U/2-D below Fermi energy: 0.450 eV
Spurious charge q*: 0.04737 electrons
Spurious molecular charge: -7.589e-21 C
Spurious energy gain: 10.658 meV
Largest error U/8 at q=1/2: 1.1875 eV
Spin moment 2-q*: 1.9526 Bohr magnetons
Threshold work function: 4.750 eV
Charge if W = 4.0 eV: 0.0789 electrons
Charge if W = 4.6 eV: 0.0158 electrons
Charge if W = 4.9 eV: 0.0000 electrons
Many-electron test D: 4.3056 eV
Linearity deviation, hopping 1e-02 eV: 6.30e-03 eV
Linearity deviation, hopping 1e-03 eV: 6.24e-04 eV
Linearity deviation, hopping 1e-04 eV: 6.24e-05 eV
Metal width 1e-02 eV: q=0.05353, level=5.86e-02 eV
Metal width 1e-03 eV: q=0.04806, level=6.56e-03 eV
Metal width 1e-04 eV: q=0.04744, level=6.65e-04 eV
Metal q, no error, width 1e-4 eV: 5.17e-06
Metal q, U=8 eV, width 1e-4 eV: 1.03e-04
Height z: 1.0 nm
Single-molecule image energy at q=1: -0.3600 eV
Charge with image: 0.05125 electrons
Bond stiffness (rough): 7000 eV/nm^2
Bond stretch at q=1 (rough): 0.012 nm
Bond relaxation energy at q=1: 0.504 eV
Charge with bond relaxation: 0.05299 electrons
Square supercell side: 0.8 nm
Supercell coefficient K: 10.6267 eV
Shift of K on doubling sum radius: 7.5e-07 eV
Slope dK/dz from lattice sum: 14.1368 eV/nm
Slope dK/dz of capacitor: 14.1368 eV/nm
Charge in supercell: 0.01463 electrons
Temperature: 300 K; kT: 0.02585 eV
Thermal charge, one orbital: 0.05510 electrons
Thermal charge, two orbitals: 0.05698 electrons
Thermal factor exp(-D/kT), no error: 5.8e-73
Charge with cubic term c=0.2 eV: 0.02999 electrons
Charge with cubic term c=0.5 eV: 0.00000 electrons
Level width at contact (rough): 1.0 eV
Tunnelling decay constant: 10.624 1/nm
Estimated level width at z: 5.9e-10 eV
hbar/Gamma at z (twice the lifetime): 1.1e-06 s
Classical one-electron jump distance: 0.0837 nm
\end{verbatim}
